**How the roughness of a W/Si mirror responds to stack height, smoothing and deposition rate**

**The question**

A model W/Si multilayer mirror has 50 bilayers with a period of 4 nm, deposited at 0.1 nm/s on a flat substrate. What happens to the rms roughness σ of the last surface if one condition is changed?

A. The number of bilayers is doubled.
B. The smoothing coefficient K is made 4 times larger.
C. The deposition rate is halved at the same total thickness.
D. Surface diffusion is replaced by a smoothing law of second order, and the stack is then doubled.

**The model and its result**

Let h(x,t) be the surface height measured from its mean, over a d-dimensional substrate. It obeys

∂h/∂t = −K(−∇²)^(z/2) h + η,

where η is Gaussian noise of zero mean with ⟨η(x,t)η(x′,t′)⟩ = 2D δ(x−x′) δ(t−t′), and δ(x−x′) is d-dimensional. The model gives the W and Si layers the same K and D.

A Fourier mode of wavenumber q relaxes at the rate r = Kq^z. With h = 0 at t = 0, its spectrum is the noise collected since the start, damped since its arrival:

S(q,t) = 2D ∫₀ᵗ exp[−2r(t−s)] ds = D[1 − exp(−2Kq^z t)]/(Kq^z).

The convention is σ² = ∫ S dᵈq/(2π)ᵈ. On an unbounded substrate with z > d, integration over all q gives

σ² = C_d (D/K) Γ(d/z) (2Kt)^(1−d/z)/(z−d), with C₁ = 1/π and C₂ = 1/(2π).

Hence σ ∝ t^β with β = (z−d)/(2z).

On a periodic substrate of side L, the integral becomes L^(−d) times a sum over q = 2πn/L, with n a nonzero integer vector. As t → ∞ each term tends to D/(Kq^z), so σ² ∝ L^(z−d) and σ ∝ L^α with α = (z−d)/2. For z = 2, d = 1 the sum is σ² = DL/(12K).

Three cases on the unbounded substrate are:

- Edwards–Wilkinson, z = 2, d = 1: σ² = D√(2t/(πK)).
- Edwards–Wilkinson, z = 2, d = 2, with modes up to a cutoff Λ: σ² = D[ln b + γ + E₁(b)]/(4πK). Here b = 2KΛ²t, γ is Euler's constant and E₁(b) = ∫ e^(−u)/u du from b to ∞.
- Mullins–Herring, z = 4, d = 2: σ² = (D/4)√(2t/(πK)), so β = 1/4.

Changes A to C use the third case, which describes smoothing by surface diffusion.

**A tool for reasoning**

Define the crossover wavenumber q_c = (2Kt)^(−1/4). For q far below q_c, S tends to the plateau 2Dt, which does not contain K. For q far above q_c, S tends to D/(Kq⁴), which does not contain t. The roughness formula can be rewritten as

σ² = D t q_c²/(2√π).

So σ² is proportional to the plateau height times the area q_c² that the plateau covers in the q plane.

The noise strength follows from the deposition. If particles of volume Ω arrive independently and at random places, the deposited volume on an area A in time t has the variance ΩvAt, where v is the growth rate. The noise η gives 2DAt. Therefore D = Ωv/2, and with total thickness H = vt the plateau is 2Dt = ΩH.

**Prediction by reasoning**

A. Doubling the stack doubles t at fixed D. The plateau doubles, but q_c² falls by √2. Thus σ² rises by √2 and σ rises by 2^(1/4).

B. A fourfold K leaves the plateau unchanged and halves q_c². Thus σ² halves and σ falls by √2. The improvement comes from short waves; the limit q → 0 does not respond.

C. Halving v at fixed H halves D and doubles t. Their product stays the same, so the plateau does too. K is taken as independent of v. The longer time lowers q_c² by √2, and σ falls by 2^(1/4).

Changes A and C have reciprocal factors. Inserting D and t gives the reason:

σ² = (Ω/8)√(2Hv/(πK)).

At fixed K and Ω, σ depends on the product Hv. A stack of twice the thickness grown at half the rate has the reference roughness again.

**Prediction by calculation**

The assumed model parameters are Ω = 0.02 nm³ and K = 0.05 nm⁴/s. The total thickness is 200 nm and the growth time 2000 s. These give D = 0.00100 nm⁴/s and a crossover wavelength 2π/q_c of 23.6 nm. The reference roughness is σ = 0.200 nm.

The changes give:

- A, twice the bilayers: σ = 0.238 nm, a factor of 1.19.
- B, fourfold K: σ = 0.141 nm, a factor of 0.707.
- C, half the rate: σ = 0.168 nm, a factor of 0.841.

The spectrum shows where each change acts. At wavelengths of 200 nm and 5 nm, S is multiplied by these factors:

- A: 2.00 at the long wavelength and 1.00 at the short one.
- B: 1.00 at the long wavelength and 0.250 at the short one.
- C: 1.00 at the long wavelength and 0.500 at the short one.

A roughness reading confined to the long wavelength would therefore miss the benefit of B and C, while one confined to the short wavelength would miss the harm of A.

**Change D: another smoothing law**

Now let the surface relax at the rate νq² instead of Kq⁴. To define the comparison, set the two rates equal at the reference q_c, so that ν = Kq_c². D and t keep their reference values.

First the reasoning. At fixed D and t, S decreases as the relaxation rate increases. Below q_c the new law is faster and S falls; above q_c it is slower and S rises. The loss in σ² is at most Dtq_c²/(2π), because S cannot exceed 2Dt. The gain grows as ln(Λ/q_c) for large Λ. For a sufficiently large Λ/q_c, σ must therefore rise.

Doubling the stack afterwards also raises σ, but in a different way. When E₁(b) can be dropped, doubling t adds the fixed amount

Δσ² = D ln 2/(4πν),

whatever σ² has been reached. Under surface diffusion, doubling t multiplies σ² by √2.

Now the calculation. With an assumed cutoff Λ = 6 nm⁻¹, b is 509, and E₁(b) is below one millionth. The new law gives σ = 0.392 nm, compared with 0.200 nm for surface diffusion. Applying the same cutoff to surface diffusion would lower the latter value, so the sign of the comparison stands.

Doubling the stack then adds 0.0156 nm² to σ² and gives σ = 0.411 nm. The factor is 1.05, compared with 1.19 in change A. In this model the second-order law gives the rougher mirror, but one whose roughness responds less to added bilayers.

**Answer in brief**

With surface diffusion, σ ∝ (Hv/K)^(1/4) at fixed Ω. More bilayers raise the roughness, while stronger smoothing or slower deposition lowers it. To halve σ through one of these quantities alone, K must be 16 times larger, or H or v 16 times smaller.

These predictions hold for a flat start, an unbounded substrate, linear smoothing, uncorrelated noise, and equal coefficients in both layer materials.